# Height fluctuations at the centre of a polynuclear growth droplet

## Problem

I consider a one-dimensional model of growth by nucleation and spreading of layers. A base layer starts at $x=0$ at time zero and covers $|x|\le c\tau$ at time $\tau$. The integer height $h(x,\tau)$ counts the layers above this base layer, so it is a pure number. The rules are:

1. Nucleations form a Poisson process of rate $\rho$ per unit length and time over the base layer. None occur outside it.
2. Each nucleation puts an island of zero width and one layer's height on top of the local surface.
3. The two edges of an island move apart, each at speed $c$. Islands in the same layer merge when their edges meet.

An event-driven simulation advances from one nucleation or edge collision to the next, so each run is one sample of this process. I take the nanometre and the second as its units. The data are $\rho$ = 1 nm⁻¹ s⁻¹, $c$ = 1 nm s⁻¹ and a growth time $t$ = 200 s. I write $h=h(0,t)$ for the centre height.

**(a)** Reduce $h$ to a longest increasing subsequence, and find the mean number $N$ of points involved.

**(b)** Find the long-time law of $h$, and from it estimate the mean and standard deviation.

**(c)** Find the probability that $h\le n$ for $n$ = 270, 275 and 280, from both the limit law and the finite-time law.

**(d)** How many independent runs give the mean height with a standard error of 0.1 layer? At what time has the standard deviation doubled?

## Solution

### (a) From layers to chains

I say that a nucleation at $(x,\tau)$ *precedes* the point $(x',\tau')$ if

$$|x'-x|\le c\,(\tau'-\tau).$$

The *level* of a nucleation is the number of the layer in which it creates its island. By rule 3, layer $k$ covers the points that are preceded by a nucleation of level $k$. The height at a point is therefore the largest level among the nucleations that precede it, or zero if there are none.

By rule 2, the level of a nucleation is one more than the height just before it. Induction in time then shows that its level is the length of the longest chain ending on it, where a chain is a sequence of nucleations each preceding the next. Hence $h$ is the length of the longest chain among the nucleations that precede $(0,t)$.

I now introduce two coordinates with the dimension of time,

$$u=\tau+\frac{x}{c},\qquad v=\tau-\frac{x}{c},\qquad dx\,d\tau=\frac{c}{2}\,du\,dv .$$

Precedence becomes $u'\ge u$ and $v'\ge v$. Rule 1 requires $u,v\ge0$, and preceding $(0,t)$ requires $u,v\le t$. The relevant nucleations are thus Poisson points of uniform density $\rho c/2$ in a square of side $t$. Their number is Poisson distributed with mean

$$N=\frac{\rho c\,t^2}{2}. \tag{1}$$

When I sort the points by $u$, their $v$ ranks form a uniformly random permutation. A chain is an increasing subsequence of this permutation, and $h$ is the length of the longest one.

With the data,

$N$ = ½ × (1 nm⁻¹ s⁻¹) × (1 nm s⁻¹) × (200 s)² = **20000**.

The units cancel, as they must for a count.

### (b) The limit law

For a uniformly random permutation whose size is Poisson distributed with mean $N$, Gessel's identity gives the distribution of $h$ as a Toeplitz determinant. The Borodin–Okounkov identity turns this into a Fredholm determinant:

$$\Pr(h\le n)=e^{-N}\det\left[I_{j-k}(2\sqrt N)\right]_{j,k=1}^{n}=\det\left(1-H_n^2\right), \tag{2}$$

$$(H_n)_{jk}=J_{n+1+j+k}(2\sqrt N),\qquad j,k=0,1,2,\dots$$

Here $J$ is the Bessel function and $I$ the modified Bessel function of the first kind. For large $z$ and fixed $\xi$, the Bessel function near its turning point has the Airy form

$$J_{z+\xi(z/2)^{1/3}}(z)\simeq(2/z)^{1/3}\,\mathrm{Ai}(\xi).$$

With $z=2\sqrt N$, this identifies the centre $2\sqrt N$ and the scale $\sigma=(z/2)^{1/3}=N^{1/6}$. I define

$$s_n=\frac{n-2\sqrt N}{\sigma}$$

and obtain

$$(H_n)_{jk}\simeq\frac1\sigma\,\mathrm{Ai}\left(s_n+\frac{j+1/2}{\sigma}+\frac{k+1/2}{\sigma}\right).$$

This is the midpoint discretisation, with spacing $1/\sigma$ and at $s=s_n$, of the operator $A_s$ with kernel $\mathrm{Ai}(s+\xi+\eta)$ on $\xi,\eta>0$. The square of $A_s$ is the Airy kernel on $(s,\infty)$, shifted to the origin. Its Fredholm determinant defines the Tracy–Widom distribution of the Gaussian unitary ensemble (GUE):

$$F_2(s)=\det(1-A_s^2)=\det(1-A_s)\det(1+A_s). \tag{3}$$

The Baik–Deift–Johansson theorem, in its Poisson form, states that $(h-2\sqrt N)/\sigma$ converges as $N\to\infty$, in distribution and in its moments, to a variable $\chi$ with distribution function $F_2$. Inserting (1), I find

$$h\simeq2\sqrt N+N^{1/6}\chi=\sqrt{2\rho c}\;t+\left(\frac{\rho c}{2}\right)^{1/6}t^{1/3}\,\chi . \tag{4}$$

The premises are rules 1 to 3 and the limit $\rho ct^2\to\infty$. Since $\rho c$ has the unit s⁻², both terms are pure numbers. The asymptotic growth rate is $\sqrt{2\rho c}$ = 1.41 s⁻¹. At the given time $2\sqrt N$ = 282.84 layers and $\sigma$ = 5.21 layers.

**Moments of $\chi$.** To evaluate (3), I substitute $\xi=\exp(y-e^{-y})$ and use equally spaced nodes $y_j=-5/2+j/4$, with $j=0,\dots,19$. The operator $A_s$ becomes the matrix

$$w_j\,\mathrm{Ai}(s+\xi_j+\xi_k),\qquad w_j=\tfrac14\,\xi_j\left(1+e^{-y_j}\right).$$

The determinants give:

| $s$ | $F_2(s)$ |
|---|---|
| −5 | 0.00002 |
| −4 | 0.00354 |
| −3 | 0.08032 |
| −2 | 0.41322 |
| −1 | 0.80721 |
| 0 | 0.96937 |
| 1 | 0.99751 |
| 2 | 0.99989 |
| 3 | 1.00000 |

I truncate the distribution by setting $F_2=0$ for $s\le-6$ and $F_2=1$ for $s\ge4$. Integration by parts gives

$$\langle\chi\rangle=4-\int_{-6}^{4}F_2\,ds,\qquad\langle\chi^2\rangle=16-2\int_{-6}^{4}sF_2\,ds .$$

I apply the trapezoidal rule with unit step. The integrand $sF_2$ has slope 1 at the upper end, so its integral receives the Euler–Maclaurin end correction $-1/12$. Then

$$\langle\chi\rangle=\frac72-\sum_{m=-5}^{3}F_2(m),\qquad\langle\chi^2\rangle=12+\frac16-2\sum_{m=-5}^{3}mF_2(m).$$

The results are $\langle\chi\rangle$ = −1.771 and $\operatorname{Var}\chi$ = 0.813. Equation (4) now gives

- the mean $2\sqrt N+\sigma\langle\chi\rangle$ = **273.6 layers**, which lies 9.2 layers below the linear term;
- the standard deviation $\Delta h=\sigma\sqrt{\operatorname{Var}\chi}$ = **4.7 layers**.

### (c) Probabilities

The limit law gives $\Pr(h\le n)\simeq F_2(s_n)$, which I evaluate with the same nodes. For the finite-time law (2), I truncate $H_n$ to its first 25 rows and columns and compute $\det(1-H_n)\det(1+H_n)$.

| $n$ | $s_n$ | Limit law (3) | Finite-time law (2) |
|---|---|---|---|
| 270 | -2.465 | 0.225 | 0.222 |
| 275 | -1.505 | 0.629 | 0.629 |
| 280 | -0.546 | 0.909 | 0.910 |

The largest difference between the two laws at these three heights is 0.002.

Reading $F_2(s_n)$ at integer $n$, as in this table, defines an integer-valued distribution with mean $\sum_{n\ge0}[1-F_2(s_n)]$. The summand starts at 1, so the trapezoidal rule turns the sum into the corresponding integral plus $1/2$. That integral is the mean found in (b). My estimate for the mean of the integer height is therefore

$$\langle h\rangle\simeq2\sqrt N+\sigma\langle\chi\rangle+\tfrac12 ,$$

which is **274.1 layers**. The added half layer is consistent with (4), because it vanishes on division by $\sigma$ as $N\to\infty$.

### (d) Number of runs and doubling time

The average of $R$ independent runs has the standard error $\Delta h/\sqrt R$. For a target of $\delta$ = 0.1 layer I need

$$R=\left(\frac{\Delta h}{\delta}\right)^2,$$

or about **2200 runs**.

By (4), $\Delta h$ grows as $t^{1/3}$, so the growth exponent of the roughness is $1/3$. Doubling the standard deviation takes $2^3=8$ times as long, that is, a growth time of **1600 s**. The standard deviation is then 9.4 layers.